# Why metal gates screen soft dielectric phonons better than depleted polysilicon: test program

```python
"""Remote soft-phonon noise in a Si channel under metal and polysilicon gates.

Result under test: a gate of effective permittivity E_g splits the soft polar
phonon of a high-permittivity film into two interface branches. Better gate
screening weakens the soft branch, but strengthens the hard one; an ideal metal
lowers their sum only if
  e0*ei > Ef*(Ef+2*Eg) + Ef^2*Eg*tanh(q*t)*(1/ei+1/e0).
Symbols: q in-plane wavevector (1/nm), t film thickness (nm), e0 and ei film
permittivity below and above the soft resonance, Ef and Eg effective
permittivities seen from the film towards channel and gate, lam screening
length (nm), W depletion width (nm). Branch weights are dimensionless: the
static potential noise is kT*weight/(vacuum permittivity*q).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq

e, hbar, m0, vac = sc.e, sc.hbar, sc.m_e, sc.epsilon_0
temp = 300.0
kT = sc.k * temp
kT_eV = kT / e

# Rough typical parameters of an HfO2-like gate stack
eps_s, eps_il = 11.7, 3.9
e0, ei, e_inf = 22.0, 6.6, 5.0
to_meV = 12.0
t, d_il, q = 3.0, 0.7, 0.5
donors = 1e26              # 1/m^3
gate_charge = 1e17         # 1/m^2
channel_density = 8e16     # 1/m^2
m_cond, m_dos, valleys = 0.26, 0.32, 6
m_chan, chan_valleys = 0.19, 2
metal_density = 5e28       # 1/m^3, free-electron mass
depth = 1.5                # nm, mean depth of channel charge


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def plasma_eV(n, mass, eps):
    return hbar * np.sqrt(n * e**2 / (vac * eps * mass * m0)) / e


# ---------- carriers of the polysilicon at finite temperature ----------
y = np.linspace(0.0, 8.0, 1601)
dos_pref = valleys * (2 * m_dos * m0 * kT)**1.5 / (2 * np.pi**2 * hbar**3)


def carriers(eta):
    """Density and its derivative with respect to eta = mu/kT."""
    eta = np.atleast_1d(eta)
    f = 1 / (1 + np.exp(y[None, :]**2 - eta[:, None]))
    n = np.trapezoid(2 * y**2 * f, y, axis=1) if hasattr(np, "trapezoid") \
        else np.trapz(2 * y**2 * f, y, axis=1)
    g = 2 * y**2 * f * (1 - f)
    dn = np.trapezoid(g, y, axis=1) if hasattr(np, "trapezoid") \
        else np.trapz(g, y, axis=1)
    return dos_pref * n, dos_pref * dn


eta_bulk = brentq(lambda x: carriers(x)[0][0] / donors - 1, -5, 20)
slope_bulk = carriers(eta_bulk)[1][0]
lam_poly = 1e9 * np.sqrt(vac * eps_s * kT / (e**2 * slope_bulk))
ef_metal = (hbar**2 * (3 * np.pi**2 * metal_density)**(2 / 3) / (2 * m0))
lam_metal = 1e9 * np.sqrt(2 * vac * ef_metal / (3 * metal_density * e**2))
wp_poly = plasma_eV(donors, m_cond, eps_s)
wp_metal = plasma_eV(metal_density, 1.0, 1.0)
W = 1e9 * gate_charge / donors


# ---------- gate response ----------
def bulk_gate(k, lam, eps_l, w=0.0):
    """Hydrodynamic half-space; w is frequency over plasma frequency."""
    kap = np.sqrt(k**2 + (1 - w**2) / lam**2)
    return eps_l * (1 - w**2) / (k / kap - w**2)


def add_layer(load, eps, x):
    th = np.tanh(x)
    return eps * (load + eps * th) / (eps + load * th)


def poly_gate(k):
    return add_layer(bulk_gate(k, lam_poly, eps_s), eps_s, k * W)


def metal_gate(k):
    return bulk_gate(k, lam_metal, 1.0)


def inert_gate(k):
    return eps_s + 0 * k


for lam, eps_l, w in [(lam_poly, eps_s, 0.0), (lam_poly, eps_s, 0.2),
                      (lam_metal, 1.0, 0.1)]:
    def integrand(kz):
        k2 = kz**2 + q**2
        return (lam**2 * k2 - w**2) / (k2 * (lam**2 * k2 + 1 - w**2))
    near = quad(integrand, 0, 20, limit=300)[0]
    far = quad(integrand, 20, np.inf, limit=300)[0]
    inverse = 2 * q / np.pi * (near + far) / eps_l
    assert close(1 / inverse, bulk_gate(q, lam, eps_l, w), 1e-5)


def poisson_gate(inv_lam2, h):
    """Effective permittivity of a silicon gate from discretized Poisson."""
    n = len(inv_lam2)
    mat = np.zeros((n + 1, n + 1))
    grad = np.array([-1.0, 1.0]) / h
    mean = np.array([0.5, 0.5])
    for j in range(n):
        mat[j:j+2, j:j+2] += eps_s * h * (
            np.outer(grad, grad)
            + (q**2 + inv_lam2[j]) * np.outer(mean, mean))
    mat[-1, -1] += eps_s * np.sqrt(q**2 + inv_lam2[-1])
    rhs = np.zeros(n + 1)
    rhs[0] = 1.0
    return 1 / (q * np.linalg.solve(mat, rhs)[0])


h_gate = 0.005
z_mid = (np.arange(1200) + 0.5) * h_gate
step = np.where(z_mid < W, 0.0, 1 / lam_poly**2)
assert close(poisson_gate(step, h_gate), poly_gate(q), 2e-3)

# Smooth nonlinear depletion profile, from the first integral of Poisson
psi = np.geomspace(1e-5, 0.5, 3000)
n_psi, dn_psi = carriers(eta_bulk - psi / kT_eV)
rho = donors - n_psi
area = rho[0] * psi[0] / 2 + cumulative_trapezoid(rho, psi, initial=0)
field = np.sqrt(2 * e * area / (vac * eps_s))
surface_field = e * gate_charge / (vac * eps_s)
psi_surf = np.interp(surface_field, field, psi)
dist = 1e9 * cumulative_trapezoid(1 / field, psi, initial=0)
z_psi = np.interp(psi_surf, psi, dist) - dist
inside = z_psi >= 0
z_prof = z_psi[inside][::-1]
n_mid = np.interp(z_mid, z_prof, n_psi[inside][::-1])
slope_mid = np.interp(z_mid, z_prof, dn_psi[inside][::-1])
removed = np.sum(donors - n_mid) * h_gate * 1e-9
assert close(removed, gate_charge, 1e-2)
smooth = e**2 * slope_mid / (vac * eps_s * kT) * 1e-18
Eg_smooth = poisson_gate(smooth, h_gate)
n_surface = np.interp(psi_surf, psi, n_psi)
Eg_undepleted = bulk_gate(q, lam_poly, eps_s)
assert eps_s < poly_gate(q) < Eg_undepleted
assert eps_s < Eg_smooth < Eg_undepleted


# ---------- phonon branches ----------
def front(k, screen=0.0):
    """Permittivity towards the channel and potential transfer factor."""
    side = eps_s + screen / k
    x = k * d_il
    tau = 1 / (np.cosh(x) + side / eps_il * np.sinh(x))
    return add_layer(side, eps_il, x), tau


def branches(Ef, Eg, T, low, high):
    """Energies over TO energy and weights: soft branch, then hard."""
    b = Ef + Eg
    root = np.sqrt(b**2 - 4 * T**2 * Ef * Eg)
    soft, hard = (-b - root) / (2 * T), (-b + root) / (2 * T)
    out = []
    for a, other in [(soft, hard), (hard, soft)]:
        res = (a + Eg * T) / (T * (a - other))
        weight = res * (1 / (high - a) - 1 / (low - a))
        out.append((np.sqrt((low - a) / (high - a)), weight))
    return out


def slab_modes(Eg):
    """Diagonalize ionic polarization in a discretized film."""
    n_il, n_film = 70, 150
    sizes = [d_il / n_il] * n_il + [t / n_film] * n_film
    n = n_il + n_film
    mat = np.zeros((n + 1, n + 1))
    source = np.zeros((n + 1, 2 * n_film))
    mean = np.array([0.5, 0.5])
    for j, h in enumerate(sizes):
        grad = np.array([-1.0, 1.0]) / h
        eps = eps_il if j < n_il else ei
        mat[j:j+2, j:j+2] += eps * h * (
            np.outer(grad, grad) + q**2 * np.outer(mean, mean))
        if j >= n_il:
            source[j:j+2, j - n_il] = grad * h
            source[j:j+2, j - n_il + n_film] = q * mean * h
    mat[0, 0] += eps_s * q
    mat[-1, -1] += Eg * q
    response = np.linalg.solve(mat, source)
    h = t / n_film
    bare = h / (e0 - ei)
    stiff = bare * np.eye(2 * n_film) + source.T @ response
    val, vec = np.linalg.eigh((stiff + stiff.T) / 2)
    weight = q * (response[0] @ vec)**2 / val
    pick = np.sort(np.argsort(weight)[-2:])
    in_plane = np.sum(vec[n_film:, pick]**2, axis=0)
    return np.sqrt(val[pick] / bare), weight[pick], in_plane, weight.sum()


T = np.tanh(q * t)
Ef, tau = front(q)
gates = {"no carriers": inert_gate(q), "polysilicon": poly_gate(q),
         "metal": metal_gate(q)}
table = {}
for name, Eg in gates.items():
    formula = branches(Ef, Eg, T, e0, ei)
    freq, weight, in_plane, total = slab_modes(Eg)
    for j in range(2):
        assert close(freq[j], formula[j][0], 1e-3)
        assert close(weight[j], tau**2 * formula[j][1], 2e-3)
    assert close(total, tau**2 * sum(b[1] for b in formula), 1e-3)
    assert in_plane[0] > 0.5 > in_plane[1]
    table[name] = (freq * to_meV, weight, in_plane)
soft = [table[g][1][0] for g in gates]
hard = [table[g][1][1] for g in gates]
assert soft[0] > soft[1] > soft[2]
assert hard[0] < hard[1] < hard[2]


# ---------- summed weight and the permittivity criterion ----------
def summed(Ef_, Eg_, T_, low, high):
    def g(eps):
        if np.isinf(Eg_):
            return 1 / (Ef_ + eps / T_)
        return 1 / (Ef_ + eps * (Eg_ + eps * T_) / (eps + Eg_ * T_))
    return g(high) - g(low)


def threshold(Ef_, Eg_, T_, high):
    a = Ef_ * (Ef_ + 2 * Eg_)
    b = Ef_**2 * Eg_ * T_
    c = a + b / high
    return (c + np.sqrt(c**2 + 4 * high * b)) / (2 * high)


limits = {}
for name in ["no carriers", "polysilicon"]:
    Eg = gates[name]
    crossing = brentq(lambda x: summed(Ef, np.inf, T, x, ei)
                      - summed(Ef, Eg, T, x, ei), 15, 5000)
    limits[name] = threshold(Ef, Eg, T, ei)
    assert close(crossing, limits[name], 1e-6)
thin = 1e-5
thin_metal = summed(eps_s, np.inf, np.tanh(thin), e0, ei) / thin
thin_inert = summed(eps_s, eps_s, np.tanh(thin), e0, ei) / thin
normal = 1 / ei - 1 / e0
planar = (e0 - ei) / eps_s**2
assert close(thin_metal, normal, 1e-3)
assert close(thin_inert, (normal + planar) / 4, 1e-3)
assert close(threshold(eps_s, eps_s, thin, ei) * ei, 3 * eps_s**2, 1e-3)
high_e0 = 200.0
change_high = (summed(Ef, np.inf, T, high_e0, ei)
               / summed(Ef, gates["polysilicon"], T, high_e0, ei) - 1)
assert change_high < 0

# ---------- quasi-elastic mobility estimate at electron energy kT ----------
dos2 = chan_valleys * m_chan * m0 / (np.pi * hbar**2)
pol = dos2 * (1 - np.exp(-channel_density / (dos2 * kT)))
screen = e**2 * pol / vac * 1e-9
k_th = np.sqrt(2 * m_chan * m0 * kT) / hbar * 1e-9
angle = (np.arange(2000) + 0.5) * 2 * np.pi / 2000


def mobility(gate, scr):
    k = 2 * k_th * np.sin(angle / 2)
    Ef_, tau_ = front(k, scr)
    w = sum(b[1] for b in branches(Ef_, gate(k), np.tanh(k * t), e0, ei))
    noise = kT * tau_**2 * w / (vac * k * 1e9)
    mean = np.mean((1 - np.cos(angle)) * noise) * 2 * np.pi
    rate = m_chan * m0 * e**2 * mean / (2 * np.pi * hbar**3)
    return 1e4 * e / (m_chan * m0 * rate)


# ---------- sizes of neglected effects ----------
soft_meV = table["polysilicon"][0][0]
hard_meV = table["metal"][0][1]
n_crit = donors * (soft_meV / 1000 / wp_poly)**2
assert n_surface > n_crit
dynamic = bulk_gate(q, lam_poly, eps_s, soft_meV / 1000 / wp_poly)
x_q = hard_meV / 1000 / (2 * kT_eV)
smooth_soft = tau**2 * branches(Ef, Eg_smooth, T, e0, ei)[0][1]
rest = (summed(Ef, gates["metal"], T, ei, e_inf)
        / summed(Ef, gates["metal"], T, e0, ei))

print(f"Temperature {temp:.0f} K, kT = {1000*kT_eV:.2f} meV")
print(f"Film: t = {t} nm, e0 = {e0}, ei = {ei}, TO = {to_meV} meV")
print(f"Interlayer {d_il} nm, permittivity {eps_il}; Si {eps_s}")
print(f"Wavevector q = {q} 1/nm; thermal k = {k_th:.3f} 1/nm")
print(f"Poly donors {donors*1e-6:.1e}, metal {metal_density*1e-6:.1e} cm^-3")
print(f"Poly masses: conductivity {m_cond}, DOS {m_dos} m0, 6 valleys")
print(f"Gate charge {gate_charge*1e-4:.1e} cm^-2")
print(f"Plasma energy: poly {wp_poly:.3f} eV, metal {wp_metal:.2f} eV")
print(f"Screening length: poly {lam_poly:.3f}, metal {lam_metal:.4f} nm")
print(f"lam/eps_L: poly {lam_poly/eps_s:.4f}, metal {lam_metal:.4f} nm")
print(f"Depletion width W = {W:.2f} nm, W/eps_s = {W/eps_s:.4f} nm")
print(f"W as equivalent film thickness at e0: {W*e0/eps_s:.2f} nm")
print(f"E_g of undepleted poly: {Eg_undepleted:.1f}")
print(f"Channel side: Ef = {Ef:.3f}, transfer squared = {tau**2:.4f}")
for name, Eg in gates.items():
    fr, wt, ip = table[name]
    print(f"[{name}] E_g = {Eg:.2f}")
    print(f"  branch energies: soft {fr[0]:.2f}, hard {fr[1]:.2f} meV")
    print(f"  weights x1000: soft {1e3*wt[0]:.3f}, hard {1e3*wt[1]:.3f},"
          f" sum {1e3*wt.sum():.3f}")
    print(f"  in-plane share: soft {ip[0]:.3f}, hard {ip[1]:.3f}")
print(f"Soft weight, poly over metal: {soft[1]/soft[2]:.2f}")
print(f"Thin film sum/(qt): metal {thin_metal:.4f}, inert {thin_inert:.4f}")
print(f"Thin-film threshold 3*eps_s^2 = {3*eps_s**2:.1f};"
      f" e0*ei = {e0*ei:.1f}")
print(f"Threshold e0, ideal metal against no carriers:"
      f" {limits['no carriers']:.1f}")
print(f"Threshold e0, ideal metal against poly: {limits['polysilicon']:.1f}")
print(f"Sum change, poly to ideal metal, e0 = {high_e0:.0f}:"
      f" {100*change_high:.2f} %")
for label, scr in [("bare", 0.0), ("channel-screened", screen)]:
    print(f"Mobility limit, {label}: inert {mobility(inert_gate, scr):.0f},"
          f" poly {mobility(poly_gate, scr):.0f},"
          f" metal {mobility(metal_gate, scr):.0f} cm2/Vs")
print(f"Channel density for screening {channel_density*1e-4:.1e} cm^-2")
print(f"Smooth depletion: E_g = {Eg_smooth:.2f},"
      f" soft weight x1000 = {1e3*smooth_soft:.3f}")
print(f"Poly surface density {n_surface*1e-6:.2e} cm^-3,"
      f" plasma {1000*plasma_eV(n_surface, m_cond, eps_s):.1f} meV")
print(f"Bulk plasma energy = poly soft branch at n = {n_crit*1e-6:.2e} cm^-3")
print(f"Gate dynamics without damping change undepleted poly E_g by"
      f" {100*(dynamic/Eg_undepleted-1):.2f} %")
print(f"Quantum over classical noise, metal hard branch:"
      f" {x_q/np.tanh(x_q):.3f}")
print(f"Noise factor for channel depth {depth} nm: {np.exp(-2*q*depth):.3f}")
print(f"Static weight of harder film phonons over soft: {rest:.3f}")
print(f"Interlayer field {e*gate_charge/(vac*eps_il)*1e-8:.2f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature 300 K, kT = 25.85 meV
Film: t = 3.0 nm, e0 = 22.0, ei = 6.6, TO = 12.0 meV
Interlayer 0.7 nm, permittivity 3.9; Si 11.7
Wavevector q = 0.5 1/nm; thermal k = 0.359 1/nm
Poly donors 1.0e+20, metal 5.0e+22 cm^-3
Poly masses: conductivity 0.26, DOS 0.32 m0, 6 valleys
Gate charge 1.0e+13 cm^-2
Plasma energy: poly 0.213 eV, metal 8.30 eV
Screening length: poly 0.604, metal 0.0604 nm
lam/eps_L: poly 0.0516, metal 0.0604 nm
Depletion width W = 1.00 nm, W/eps_s = 0.0855 nm
W as equivalent film thickness at e0: 1.88 nm
E_g of undepleted poly: 40.5
Channel side: Ef = 6.476, transfer squared = 0.2197
[no carriers] E_g = 11.70
  branch energies: soft 15.70, hard 18.29 meV
  weights x1000: soft 2.075, hard 6.593, sum 8.668
  in-plane share: soft 0.800, hard 0.200
[polysilicon] E_g = 17.65
  branch energies: soft 14.95, hard 18.15 meV
  weights x1000: soft 1.033, hard 7.604, sum 8.636
  in-plane share: soft 0.751, hard 0.249
[metal] E_g = 33.13
  branch energies: soft 13.91, hard 18.04 meV
  weights x1000: soft 0.348, hard 8.294, sum 8.642
  in-plane share: soft 0.702, hard 0.298
Soft weight, poly over metal: 2.97
Thin film sum/(qt): metal 0.1061, inert 0.0546
Thin-film threshold 3*eps_s^2 = 410.7; e0*ei = 145.2
Threshold e0, ideal metal against no carriers: 41.1
Threshold e0, ideal metal against poly: 58.1
Sum change, poly to ideal metal, e0 = 200: -1.78 %
Mobility limit, bare: inert 377, poly 376, metal 373 cm2/Vs
Mobility limit, channel-screened: inert 4782, poly 4752, metal 4715 cm2/Vs
Channel density for screening 8.0e+12 cm^-2
Smooth depletion: E_g = 24.95, soft weight x1000 = 0.569
Poly surface density 3.43e+18 cm^-3, plasma 39.4 meV
Bulk plasma energy = poly soft branch at n = 4.93e+17 cm^-3
Gate dynamics without damping change undepleted poly E_g by 1.00 %
Quantum over classical noise, metal hard branch: 1.040
Noise factor for channel depth 1.5 nm: 0.223
Static weight of harder film phonons over soft: 0.265
Interlayer field 4.64 MV/cm
ALL CHECKS PASSED
```
